# Gate Voltage That Fully Depletes an Oxide Thin-Film Transistor: verification in Python

```python
# Result under test: an n-type film on an insulated gate is fully depleted at
#   U_fd = -(q N t / C_i + q N t^2 / (2 eps_s)),   U = V_G - V_FB,
# in the depletion approximation. N: net donor density, t: film thickness,
# eps_s: film permittivity, C_i: insulator capacitance per area, q: charge.
# The independent road is a finite-volume solution of Poisson's equation with
# Boltzmann electrons, which assumes no depletion edge. SI units inside.
import numpy as np
from scipy.constants import e as q, epsilon_0, k, m_e, hbar, h as planck
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf

t, N, d = 50e-9, 1e23, 100e-9
rel_film, rel_ins, T = 10.0, 3.9, 300.0
eps_s, C_i = rel_film * epsilon_0, rel_ins * epsilon_0 / d
VT = k * T / q
nodes = 501
step = t / (nodes - 1)
cell = np.full(nodes, step)
cell[0] = cell[-1] = step / 2


def solve_film(U, temp=T, D_it=0.0, g=0.0, sigma=0.0):
    """Potential in the film (V), zero in neutral film, node 0 at insulator.
    D_it: interface traps per m^2 and eV; g: gap states per m^3 and eV;
    sigma: trapped electrons per m^2 on the back surface."""
    vt = k * temp / q
    link = eps_s / step
    phi = np.zeros(nodes)
    for _ in range(500):
        n = N * np.exp(phi / vt)
        res = q * (N - n - g * phi) * cell
        flow = link * np.diff(phi)
        res[:-1] += flow
        res[1:] -= flow
        res[0] += C_i * (U - phi[0]) - q * D_it * phi[0]
        res[-1] -= q * sigma
        diag = -q * (n / vt + g) * cell - 2 * link
        diag[0] += link - C_i - q * D_it
        diag[-1] += link
        bands = np.full((3, nodes), link)
        bands[1] = diag
        change = solve_banded((1, 1), bands, -res)
        phi = phi + change
        if np.max(np.abs(change)) < 1e-9:
            return phi
    raise RuntimeError("Poisson solver did not converge")


def electrons_left(U, temp=T):
    """Electrons in the film as a fraction of N t."""
    phi = solve_film(U, temp)
    return np.sum(np.exp(phi * q / (k * temp)) * cell) / t


def extrapolated_voltage(**extras):
    """U at which the highest potential of the emptied film returns to zero.
    The potential is linear in U only where electrons are negligible."""
    U1, U2 = -6.0, -8.0
    p1 = solve_film(U1, **extras).max()
    p2 = solve_film(U2, **extras).max()
    assert max(p1, p2) < -25 * VT  # film practically empty at both voltages
    return U1 - p1 * (U2 - U1) / (p2 - p1)


def depletion_voltage(w, density=N):
    return -(q * density * w / C_i + q * density * w**2 / (2 * eps_s))


# Ideal result
drop_ins = q * N * t / C_i
bending = q * N * t**2 / (2 * eps_s)
U_fd = depletion_voltage(t)
U_numeric = extrapolated_voltage()
assert abs(U_numeric - U_fd) < 1e-5

# Partial depletion: depth law against the uncovered charge of the full solution
U_half = depletion_voltage(t / 2)
a = eps_s / C_i
w_law = -a + np.sqrt(a**2 - 2 * eps_s * U_half / (q * N))
w_numeric = t * (1 - electrons_left(U_half))
assert abs(w_law - w_numeric) < 1e-9  # thermal smearing of the edge

# Electrons that remain at finite temperature
L_D = np.sqrt(eps_s * VT / (q * N))
prefactor = L_D / t * np.sqrt(np.pi / 2) * erf(t / (np.sqrt(2) * L_D))
U_deep = U_fd - 0.3
r_deep = electrons_left(U_deep)
r_law = prefactor * np.exp((U_deep - U_fd) / VT)
assert abs(r_deep / r_law - 1) < 2e-3  # small feedback of remaining charge
r_fd = electrons_left(U_fd)
r_hot = electrons_left(U_fd, 350.0)
assert r_hot > r_fd
U_mille = brentq(lambda U: np.log(electrons_left(U) / 1e-3), -3.2, -2.4)
U_mille_law = U_fd + VT * np.log(1e-3 / prefactor)
assert abs(U_mille - U_mille_law) < 5e-3  # same feedback, a few mV

# Traps and back-surface charge, rough typical densities
D_it, g, sigma = 1e15, 1e23, 1e15
U_it = U_fd - q * D_it * bending / C_i
assert abs(extrapolated_voltage(D_it=D_it) - U_it) < 1e-5
lam = np.sqrt(eps_s / (q * g))
U_gap = -(N / g) * (np.cosh(t / lam) - 1
                    + eps_s / (C_i * lam) * np.sinh(t / lam))
assert abs(extrapolated_voltage(g=g) - U_gap) < 1e-5
U_back = depletion_voltage(t - sigma / N)
assert abs(extrapolated_voltage(sigma=sigma) - U_back) < 1e-5

# Other neglected effects, rough material parameters
mass, gap, barrier, mass_ins, breakdown = 0.34, 3.1, 3.0, 0.4, 1e9
N_c = 2 * (2 * np.pi * mass * m_e * k * T / planck**2) ** 1.5
fermi_depth = VT * np.log(N_c / N)
degeneracy_shift = VT * N / (np.sqrt(8) * N_c)
# valence-band density of states taken equal to that of the conduction band
holes = N_c * np.exp(-(gap - fermi_depth - bending) / VT)
field_ins, field_film = drop_ins / d, q * N * t / eps_s
assert holes < 1e-6 * N and field_ins < 0.1 * breakdown


def decay(x):
    height = q * (barrier - drop_ins * x / d)
    return 2 * np.sqrt(2 * mass_ins * m_e * height) / hbar


tunnel_exponent = quad(lambda s: decay(s * d) * d, 0, 1)[0]

print(f"Film thickness: {t*1e9:.0f} nm; insulator: {d*1e9:.0f} nm")
print(f"Net donor density: {N*1e-6:.1e} cm^-3")
print(f"Relative permittivity, film: {rel_film:.1f}; insulator: {rel_ins:.1f}")
print(f"Temperature: {T:.0f} K; kT/q: {VT*1e3:.2f} mV")
print(f"Donor sheet density N t: {N*t*1e-4:.2e} cm^-2")
print(f"Donor sheet charge q N t: {q*N*t*1e2:.4f} uC/cm2")
print(f"Insulator capacitance: {C_i*1e5:.2f} nF/cm2")
print(f"Insulator voltage drop: {drop_ins:.4f} V")
print(f"Band bending in film: {bending:.4f} V")
print(f"Full-depletion voltage U_fd: {U_fd:.4f} V from flat band")
print(f"Same, extrapolated from full solution: {U_numeric:.4f} V")
print(f"U_fd with 10% more donors: {depletion_voltage(t, 1.1*N):.4f} V")
print(f"U for half depletion: {U_half:.4f} V")
print(f"Depth there, depletion law: {w_law*1e9:.2f} nm")
print(f"Depth there, full solution: {w_numeric*1e9:.2f} nm")
print(f"Debye length: {L_D*1e9:.2f} nm")
print(f"Electrons left at U_fd, 300 K: {100*r_fd:.2f} %")
print(f"Electrons left at U_fd, 350 K: {100*r_hot:.2f} %")
print(f"Electrons left 0.3 V beyond U_fd, full solution: {r_deep:.3e}")
print(f"Electrons left 0.3 V beyond U_fd, law: {r_law:.3e}")
print(f"U leaving 1 electron in 1000, full solution: {U_mille:.4f} V")
print(f"U leaving 1 electron in 1000, law: {U_mille_law:.4f} V")
print(f"Gate swing per decade, deep-depletion limit: {VT*np.log(10)*1e3:.1f} mV")
print(f"Interface traps (rough): {D_it*1e-4:.0e} cm^-2 eV^-1")
print(f"U_fd with interface traps: {U_it:.4f} V; shift {U_it-U_fd:+.3f} V")
print(f"Gap states in film (rough): {g*1e-6:.0e} cm^-3 eV^-1")
print(f"Gap-state screening length: {lam*1e9:.1f} nm")
print(f"U_fd with gap states: {U_gap:.4f} V; shift {U_gap-U_fd:+.3f} V")
print(f"Trapped electrons on back (rough): {sigma*1e-4:.0e} cm^-2")
print(f"Donor depth equal to back charge: {sigma/N*1e9:.1f} nm")
print(f"U_fd with back charge: {U_back:.4f} V; shift {U_back-U_fd:+.3f} V")
print(f"Insulator field: {field_ins*1e-8:.3f} MV/cm")
print(f"Insulator breakdown field (rough): {breakdown*1e-8:.0f} MV/cm")
print(f"Largest film field: {field_film*1e-8:.4f} MV/cm")
print(f"Electron mass in film (rough): {mass:.2f} m_e")
print(f"Conduction-band density of states: {N_c*1e-6:.2e} cm^-3")
print(f"Fermi level below band edge, neutral film: {fermi_depth:.3f} eV")
print(f"Fermi-level shift by degeneracy: {degeneracy_shift*1e3:.2f} meV")
print(f"Band gap of film (rough): {gap:.1f} eV")
print(f"Interface holes, depletion-law bending: {holes*1e-6:.0e} cm^-3")
print(f"Tunnel barrier (rough): {barrier:.1f} eV; mass {mass_ins:.1f} m_e")
print(f"Tunnelling exponent through insulator: {tunnel_exponent:.0f}")
print("tests ok")
```

It prints:

```
Film thickness: 50 nm; insulator: 100 nm
Net donor density: 1.0e+17 cm^-3
Relative permittivity, film: 10.0; insulator: 3.9
Temperature: 300 K; kT/q: 25.85 mV
Donor sheet density N t: 5.00e+11 cm^-2
Donor sheet charge q N t: 0.0801 uC/cm2
Insulator capacitance: 34.53 nF/cm2
Insulator voltage drop: 2.3199 V
Band bending in film: 0.2262 V
Full-depletion voltage U_fd: -2.5461 V from flat band
Same, extrapolated from full solution: -2.5461 V
U_fd with 10% more donors: -2.8007 V
U for half depletion: -1.2165 V
Depth there, depletion law: 25.00 nm
Depth there, full solution: 24.51 nm
Debye length: 11.95 nm
Electrons left at U_fd, 300 K: 2.45 %
Electrons left at U_fd, 350 K: 2.80 %
Electrons left 0.3 V beyond U_fd, full solution: 2.733e-06
Electrons left 0.3 V beyond U_fd, law: 2.734e-06
U leaving 1 electron in 1000, full solution: -2.6908 V
U leaving 1 electron in 1000, law: -2.6935 V
Gate swing per decade, deep-depletion limit: 59.5 mV
Interface traps (rough): 1e+11 cm^-2 eV^-1
U_fd with interface traps: -2.6510 V; shift -0.105 V
Gap states in film (rough): 1e+17 cm^-3 eV^-1
Gap-state screening length: 74.3 nm
U_fd with gap states: -2.7336 V; shift -0.188 V
Trapped electrons on back (rough): 1e+11 cm^-2
Donor depth equal to back charge: 10.0 nm
U_fd with back charge: -2.0007 V; shift +0.545 V
Insulator field: 0.232 MV/cm
Insulator breakdown field (rough): 10 MV/cm
Largest film field: 0.0905 MV/cm
Electron mass in film (rough): 0.34 m_e
Conduction-band density of states: 4.97e+18 cm^-3
Fermi level below band edge, neutral film: 0.101 eV
Fermi-level shift by degeneracy: 0.18 meV
Band gap of film (rough): 3.1 eV
Interface holes, depletion-law bending: 1e-28 cm^-3
Tunnel barrier (rough): 3.0 eV; mass 0.4 m_e
Tunnelling exponent through insulator: 863
tests ok
```
